# Why the squared refractive index of HfO2 is not its gate permittivity: a program that tests the result

```python
"""
Result under test: in a polar insulator the squared refractive index n^2 is
the permittivity at optical frequency, close to the clamped-ion value eps_inf.
A gate capacitor instead measures
    eps_static = eps_inf + Z^2 / (eps_vac * V * K).
Model: one formula unit MO2 of volume V has three bodies joined by springs:
cation core, anion cores (moving together) and the valence electron cloud.
Z = Born charge (dipole per core displacement, cloud relaxed)
K = stiffness of the cation-anion separation, cloud relaxed
f_TO = polar lattice frequency, f_el = frequency of the cloud
The field is the macroscopic one. Parameters are round model values; the
charges are effective ones, not those of real cores and valence electrons.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm, eigh_tridiagonal
from scipy.optimize import minimize_scalar

e, eps_vac, c_light = const.e, const.epsilon_0, const.c
atomic_mass = const.atomic_mass
spring_unit = e / 1e-20                      # 1 eV/angstrom^2 in N/m

# Inputs; body order: cation core, anion cores, cloud
volume_A3 = 35.0
charge_numbers = np.array([5.0, 7.0, -12.0])
k_cation_cloud, k_anion_cloud, k_cores = 5.0, 245.0, 3.0
masses = np.array([180 * atomic_mass, 32 * atomic_mass, 12 * const.m_e])
film_nm, voltage = 4.0, 1.0
f_gate, f_visible = 0.005, 500.0             # THz
volume = volume_A3 * 1e-30
field = voltage / (film_nm * 1e-9)


def pair_matrix(pairs):
    """Matrix of forces that depend only on differences between bodies."""
    matrix = np.zeros((3, 3))
    for i, j, strength in pairs:
        matrix[i, i] += strength
        matrix[j, j] += strength
        matrix[i, j] -= strength
        matrix[j, i] -= strength
    return matrix


stiffness = spring_unit * pair_matrix([
    (0, 2, k_cation_cloud), (1, 2, k_anion_cloud), (0, 1, k_cores)])


def normal_modes(mass):
    root = np.sqrt(mass)
    squares, vectors = np.linalg.eigh(stiffness / np.outer(root, root))
    return squares[1:], vectors[:, 1:] / root[:, None]   # drop translation


def displacements(f_thz, numbers=charge_numbers, mass=masses):
    """Displacement of each body per unit field, from all normal modes."""
    squares, shapes = normal_modes(mass)
    omega = 2 * np.pi * f_thz * 1e12
    return shapes @ ((shapes.T @ (numbers * e)) / (squares - omega**2))


def full_eps(f_thz, numbers=charge_numbers, mass=masses):
    dipole = e * numbers @ displacements(f_thz, numbers, mass)
    return 1 + dipole / (eps_vac * volume)


# Derived formulas
k_cloud = k_cation_cloud + k_anion_cloud
eps_inf = 1 + (charge_numbers[2] * e)**2 / (
    eps_vac * volume * k_cloud * spring_unit)
born = charge_numbers[0] + charge_numbers[2] * k_cation_cloud / k_cloud
k_relaxed = k_cores + k_anion_cloud * k_cation_cloud / k_cloud
ionic_static = (born * e)**2 / (eps_vac * volume * k_relaxed * spring_unit)
eps_static = eps_inf + ionic_static
reduced_mass = masses[0] * masses[1] / (masses[0] + masses[1])
f_TO = np.sqrt(k_relaxed * spring_unit / reduced_mass) / (2 * np.pi) / 1e12
f_el = np.sqrt(k_cloud * spring_unit / masses[2]) / (2 * np.pi) / 1e12


def clamped_eps(f_thz):
    return 1 + (eps_inf - 1) / (1 - (f_thz / f_el)**2)


def formula_eps(f_thz):
    return clamped_eps(f_thz) + ionic_static / (1 - (f_thz / f_TO)**2)


# Born charge and relaxed stiffness by minimizing the spring energy
shift = 0.1                                  # cation displacement, angstrom


def spring_energy(cloud):
    return 0.5 * (k_cation_cloud * (cloud - shift)**2
                  + k_anion_cloud * cloud**2 + k_cores * shift**2)


best = minimize_scalar(spring_energy, bracket=(-0.1, 0.1), tol=1e-10)
born_numeric = (charge_numbers[0] * shift + charge_numbers[2] * best.x) / shift
assert abs(born_numeric - born) < 1e-5
assert abs(2 * best.fun / shift**2 - k_relaxed) < 1e-5

# Full three-body response against the reduced formulas
assert abs(full_eps(0.0) - eps_static) < 1e-6
f_TO_full = np.sqrt(normal_modes(masses)[0][0]) / (2 * np.pi) / 1e12
assert abs(f_TO_full / f_TO - 1) < 1e-3      # light cloud, finite mass
frequencies = [f_gate, 1.0, 50.0, f_visible]
for f in frequencies:
    # remaining error: cloud inertia changes the Born charge slightly
    assert abs(full_eps(f) - formula_eps(f)) < 2e-3
assert abs(full_eps(f_gate) - eps_static) < 1e-4
n_squared = full_eps(f_visible)
n_index = np.sqrt(n_squared)
ionic_visible = n_squared - clamped_eps(f_visible)
assert -0.01 < ionic_visible < 0
assert n_squared > eps_inf

# Control 1: nonpolar vibration (zero Born charge) adds nothing
neutral_cation = -charge_numbers[2] * k_cation_cloud / k_cloud
nonpolar = np.array([neutral_cation, -charge_numbers[2] - neutral_cation,
                     charge_numbers[2]])
eps_nonpolar = full_eps(0.0, numbers=nonpolar)
assert abs(eps_nonpolar - eps_inf) < 1e-6

# Control 2: cores four times heavier
heavy = masses * np.array([4.0, 4.0, 1.0])
f_TO_heavy = np.sqrt(normal_modes(heavy)[0][0]) / (2 * np.pi) / 1e12
eps_heavy = full_eps(0.0, mass=heavy)
assert abs(f_TO_heavy / f_TO_full - 0.5) < 1e-3
assert abs(eps_heavy - eps_static) < 1e-6

# Refractive index: a mirror cavity half a medium wavelength long
points = 400
cavity = c_light / (f_visible * 1e12) / (2 * n_index)
step = cavity / (points + 1)
lowest = eigh_tridiagonal(np.full(points, 2.0), np.full(points - 1, -1.0),
                          eigvals_only=True, select='i',
                          select_range=(0, 0))[0] / step**2
f_cavity = c_light * np.sqrt(lowest / n_squared) / (2 * np.pi) / 1e12
assert abs(f_cavity / f_visible - 1) < 1e-4  # grid error

# Sudden field: propagate positions relative to the anions (pm, fs).
# Friction lets the motion settle and cannot change the final state, but the
# value after 1 fs depends on the cloud friction chosen here (20 per fs):
# with much weaker friction the cloud would still be ringing then.
friction = pair_matrix([(0, 1, reduced_mass * 0.005e15),
                        (1, 2, masses[2] * 20e15)])
to_relative = np.array([[1.0, -1.0, 0.0], [0.0, -1.0, 1.0]])
from_relative = np.array([[1.0, 0.0], [0.0, 0.0], [0.0, 1.0]])
per_mass = to_relative / masses
generator = np.zeros((5, 5))
generator[:2, 2:4] = np.eye(2)
generator[2:4, :2] = -per_mass @ stiffness @ from_relative * 1e-30
generator[2:4, 2:4] = -per_mass @ friction @ from_relative * 1e-15
generator[2:4, 4] = per_mass @ (charge_numbers * e * field) * 1e-18
one_fs = expm(generator)
state = np.array([0.0, 0.0, 0.0, 0.0, 1.0])
settle_fs = 20000
polarization = []
for _ in range(settle_fs):
    state = one_fs @ state
    dipole = e * charge_numbers @ from_relative @ state[:2] * 1e-12
    polarization.append(dipole / volume)
eps_early = 1 + polarization[0] / (eps_vac * field)
eps_late = 1 + polarization[-1] / (eps_vac * field)
early_ionic = ionic_static * (1 - np.cos(2 * np.pi * f_TO * 1e-3))
assert abs(eps_early - eps_inf - early_ionic) < 5e-3
assert abs(eps_late - eps_static) < 1e-4

# Capacitance from the settled plate charge, and from the formula
to_uF_cm2 = 100.0                            # F/m^2 to microfarad/cm^2
cap_charge = (eps_vac * field + polarization[-1]) / voltage * to_uF_cm2
cap_true = eps_vac * eps_static / (film_nm * 1e-9) * to_uF_cm2
cap_wrong = eps_vac * n_squared / (film_nm * 1e-9) * to_uF_cm2
assert abs(cap_charge / cap_true - 1) < 1e-5
film_wrong = film_nm * n_squared / eps_static

# Change of core separation at the film field
gate_move = displacements(f_gate) * field * 1e12
light_move = displacements(f_visible) * field * 1e12
gate_sep = gate_move[0] - gate_move[1]
light_sep = light_move[0] - light_move[1]
assert abs(gate_sep / (born * e * field / (k_relaxed * spring_unit) * 1e12)
           - 1) < 1e-4
assert abs(light_sep / gate_sep) < 1e-3

print("MODEL OXIDE: INPUTS")
print(f"volume per formula unit: {volume_A3:.1f} angstrom^3")
print("charges cation, anions, cloud:",
      ", ".join(f"{q:+.0f}" for q in charge_numbers), "e")
print(f"spring cation-cloud: {k_cation_cloud:.1f} eV/angstrom^2")
print(f"spring anion-cloud: {k_anion_cloud:.1f} eV/angstrom^2")
print(f"spring cation-anion: {k_cores:.1f} eV/angstrom^2")
print(f"cation mass: {masses[0] / atomic_mass:.0f} u")
print(f"anion mass (both): {masses[1] / atomic_mass:.0f} u")
print(f"cloud mass: {masses[2] / const.m_e:.0f} electron masses")
print("DERIVED QUANTITIES")
print(f"cloud stiffness S: {k_cloud:.1f} eV/angstrom^2")
print(f"clamped-ion permittivity: {eps_inf:.3f}")
print(f"Born charge: {born:.3f} e")
print(f"relaxed stiffness: {k_relaxed:.3f} eV/angstrom^2")
print(f"reduced core mass: {reduced_mass / atomic_mass:.2f} u")
print(f"lattice frequency f_TO: {f_TO:.3f} THz")
print(f"cloud frequency f_el: {f_el:.0f} THz")
print(f"static ionic part: {ionic_static:.3f}")
print(f"static permittivity: {eps_static:.3f}")
print("PERMITTIVITY: total = clamped-ion + ionic")
for f in frequencies:
    total, clamped = full_eps(f), clamped_eps(f)
    print(f"{f:.3f} THz: {total:.4f} = {clamped:.4f} + ({total-clamped:.4f})")
print(f"visible vacuum wavelength: {c_light / f_visible / 1e3:.1f} nm")
print(f"refractive index at {f_visible:.0f} THz: {n_index:.4f}")
print(f"n squared: {n_squared:.4f}")
print(f"static permittivity / n squared: {eps_static / n_squared:.3f}")
print("SUDDEN FIELD AND CONTROLS")
print(f"apparent permittivity after 1 fs: {eps_early:.3f}")
print(f"apparent permittivity after {settle_fs} fs: {eps_late:.3f}")
print(f"nonpolar control, cation core charge: {neutral_cation:.2f} e")
print(f"nonpolar control, static permittivity: {eps_nonpolar:.3f}")
print(f"cores 4x heavier, f_TO: {f_TO_heavy:.3f} THz")
print(f"cores 4x heavier, static permittivity: {eps_heavy:.3f}")
print("GATE FILM")
print(f"thickness: {film_nm:.1f} nm")
print(f"voltage: {voltage:.1f} V")
print(f"field: {field * 1e-9:.3f} V/nm")
print(f"core separation change, gate: {gate_sep:.4f} pm")
print(f"core separation amplitude, visible: {abs(light_sep):.6f} pm")
print(f"capacitance, static permittivity: {cap_true:.3f} uF/cm^2")
print(f"capacitance, n squared misused: {cap_wrong:.3f} uF/cm^2")
print(f"thickness demanded by the mistake: {film_wrong:.3f} nm")
print("no test failed")
```

Printed output:

```
MODEL OXIDE: INPUTS
volume per formula unit: 35.0 angstrom^3
charges cation, anions, cloud: +5, +7, -12 e
spring cation-cloud: 5.0 eV/angstrom^2
spring anion-cloud: 245.0 eV/angstrom^2
spring cation-anion: 3.0 eV/angstrom^2
cation mass: 180 u
anion mass (both): 32 u
cloud mass: 12 electron masses
DERIVED QUANTITIES
cloud stiffness S: 250.0 eV/angstrom^2
clamped-ion permittivity: 3.978
Born charge: 4.760 e
relaxed stiffness: 7.900 eV/angstrom^2
reduced core mass: 27.17 u
lattice frequency f_TO: 8.430 THz
cloud frequency f_el: 3047 THz
static ionic part: 14.828
static permittivity: 18.806
PERMITTIVITY: total = clamped-ion + ionic
0.005 THz: 18.8059 = 3.9779 + (14.8279)
1.000 THz: 19.0175 = 3.9779 + (15.0396)
50.000 THz: 3.5445 = 3.9787 + (-0.4342)
500.000 THz: 4.0557 = 4.0604 + (-0.0047)
visible vacuum wavelength: 599.6 nm
refractive index at 500 THz: 2.0139
n squared: 4.0557
static permittivity / n squared: 4.637
SUDDEN FIELD AND CONTROLS
apparent permittivity after 1 fs: 3.999
apparent permittivity after 20000 fs: 18.806
nonpolar control, cation core charge: 0.24 e
nonpolar control, static permittivity: 3.978
cores 4x heavier, f_TO: 4.215 THz
cores 4x heavier, static permittivity: 18.806
GATE FILM
thickness: 4.0 nm
voltage: 1.0 V
field: 0.250 V/nm
core separation change, gate: 1.5063 pm
core separation amplitude, visible: 0.000453 pm
capacitance, static permittivity: 4.163 uF/cm^2
capacitance, n squared misused: 0.898 uF/cm^2
thickness demanded by the mistake: 0.863 nm
no test failed
```
